# Why Odd Fermi-Surface Harmonics Outlive Even Ones in Two Dimensions

Q: I deform the Fermi circle of a clean two-dimensional electron gas. Why should its decay depend on whether the deformation is even or odd under $\mathbf p\to-\mathbf p$?

A: Let us first find what one collision can change. I assume a parabolic band of mass $M$, no umklapp or impurities, and a weak contact interaction $g$ between opposite spins, treated by the golden rule. Both spins have the same distribution, $k_B=1$, and $x=(\varepsilon-\mu)/T$. Write $f=f_0+f_0(1-f_0)\psi$. Then $\psi$ is the change of $\ln[f/(1-f)]$, so to first order the out-minus-in rate is the equilibrium rate times $\psi_1+\psi_2-\psi_{1'}-\psi_{2'}$:

$$f_0(1-f_0)\,\partial_t\psi_1=-C\!\int\! d^2p_2\,d^2p_1'\,\delta(E-E')\,F\,(\psi_1+\psi_2-\psi_{1'}-\psi_{2'}),$$

with $C=2\pi g^2/[\hbar(2\pi\hbar)^4]$ and $F=f_1f_2(1-f_{1'})(1-f_{2'})$, all $f$ here being $f_0$. Multiply by $\psi_1^*$, integrate over $\mathbf p_1$, and average over exchange of the partners and of initial and final states. A decaying eigenmode then has the rate

$$\gamma=\frac{\frac C4\int d^2p_1d^2p_2d^2p_1'\,\delta(E-E')F\,|\Psi-\Psi'|^2}{\int d^2p\,f_0(1-f_0)|\psi|^2},\qquad \Psi=\psi(\mathbf p_1)+\psi(\mathbf p_2).$$

Only a change of the pair sum $\Psi$ causes decay. For any trial $\psi$ in a given harmonic $m\ge2$, the quotient bounds the slowest rate from above.

Q: What can change the pair sum, once Pauli blocking is included?

A: Put $\mathbf p_{1,2}=\mathbf P/2\pm\mathbf k$. The pair energy is $P^2/4M+k^2/M$, so a collision keeps $\mathbf P$ and $k$ and only turns $\mathbf k$. Set $X=(x_1+x_2)/2$, which is conserved, and $u=(x_1-x_2)/2$. Multiplying out,

$$f_1f_2=\frac1{(e^{X+u}+1)(e^{X-u}+1)}=\frac{e^{-X}}{2(\cosh X+\cosh u)}.$$

Since $1-f=e^xf$, the final states give $e^{X}/[2(\cosh X+\cosh u')]$. Hence $F=ww'/4$ with $w=1/(\cosh X+\cosh u)$.

From here on momenta are in units of $p_F$, and $t=T/\varepsilon_F\ll1$, so $\mu=\varepsilon_F$ up to exponentially small terms. Then $u=\mathbf P\cdot\mathbf k/t=a\cos\varphi$, where $a=Pk/t$ and $\varphi$ is the angle from $\mathbf P$ to $\mathbf k$.

For $a\gg1$, the weight $w$ pins $\mathbf k$ nearly perpendicular to $\mathbf P$. Two choices remain, $\mathbf k$ and $-\mathbf k$, which differ by a swap of partners. The pair sum barely changes. It also barely changes for nearly parallel partners with $k\lesssim t$: there $\mathbf k$ turns freely, but it is too short to move either momentum much. For $P\lesssim t$ the partners are nearly head-on and $\mathbf k$ can turn through any angle. With $\psi=e^{im\theta}$ and $\mathbf P\to0$,

$$\Psi=e^{im\varphi}\left[1+(-1)^m\right].$$

This is $2e^{im\varphi}$ for even $m$, which turning changes, and zero for odd $m$, before and after. The one process that sends partners into quite new directions does not see the odd harmonic at this order.

Q: Can you turn that into a rate for even $m$?

A: Yes. We have $d^2p_1d^2p_2=d^2P\,d^2k$, and the delta function gives $\int k'dk'\,\delta((k^2-k'^2)/M)=M/2$ in ordinary units. Define

$$V=\tfrac12\int d\varphi\,d\varphi'\,ww'|\Psi-\Psi'|^2,\qquad J=\int P\,dP\,k\,dk\,V .$$

The numerator of $\gamma$ is $\frac C4\cdot\frac M2\cdot\frac14\cdot2\cdot2\pi p_F^4J=\frac{\pi CM}{8}p_F^4J$. The denominator is $2\pi MTn$, with $n=\int dx\,f_0(1-f_0)|r|^2$ for $\psi=r(\varepsilon)e^{im\theta}$; $n\to1$ when $r\to1$ at low $T$. With $\lambda=gM/(2\pi\hbar^2)$ and $p_F^2=2M\varepsilon_F$, one finds $Cp_F^4=2\lambda^2\varepsilon_F^2/(\pi\hbar)$, and therefore

$$\frac{\gamma}{\gamma_0}=\frac{J}{8\pi n t^3},\qquad \gamma_0=\frac{\lambda^2T^2}{\hbar\varepsilon_F}.$$

At fixed $P$, $X=(P^2/4+k^2-1)/t$ gives $k\,dk=t\,dX/2$. Near head-on, $k\simeq1$ and $P\,dP=t^2a\,da$. Let $\Delta=\varphi'-\varphi$ be the turning angle. Then $|\Psi-\Psi'|^2=8(1-\cos m\Delta)$. At fixed $\Delta$, $u$ and $u'$ are the components of one plane vector along two directions, so $a\,da\,d\varphi=du\,du'/|\sin\Delta|$.

The $u$ integral follows from

$$w=\frac{\tanh\frac{u+X}2-\tanh\frac{u-X}2}{2\sinh X},\qquad M_0=\int w\,du=\frac{2X}{\sinh X},$$

because two steps of height 2, shifted by $2X$, enclose an area $4X$. For the angle, $2\sin\Delta\sin(2j-1)\Delta=\cos(2j-2)\Delta-\cos2j\Delta$ telescopes to

$$\frac{1-\cos m\Delta}{\sin\Delta}=2\sum_{j=1}^{m/2}\sin(2j-1)\Delta .$$

Its integral over $0<\Delta<\pi$ is $4S_m$, with $S_m=\sum_{j=1}^{m/2}1/(2j-1)$, and the full circle gives $8S_m$. Expanding $1/\sinh^2X=4\sum_n n e^{-2nX}$ for $X>0$ yields $\int X^2/\sinh^2X\,dX=\pi^2/3$ over the whole line, so $\int M_0^2dX=4\pi^2/3$. Altogether

$$J=\frac{t^3}2\cdot4\cdot8S_m\cdot\frac{4\pi^2}3,\qquad \gamma_m=\frac{8\pi}3S_m\,\gamma_0\quad(m\text{ even}).$$

This is the leading low-temperature rate of the rigid harmonic $e^{im\theta}$. It scales as $T^2$; for $m=2$ it is $8.38\,\gamma_0$.

Q: Odd harmonics must decay somehow. What is left for them?

A: Small changes of $\Psi$, of order $t$, from two kinds of pairs. At this order the energy dependence of the mode matters, so I take $\psi=p^se^{im\theta}$ and leave $s$ free.

Near head-on, oddness gives $\Psi=\psi(\mathbf k+\mathbf P/2)-\psi(\mathbf k-\mathbf P/2)\simeq\mathbf P\cdot\nabla\psi(\mathbf k)$. If $\mathbf P/t$ has components $u$ along $\mathbf k$ and $v$ at right angles to it, then $\Psi=te^{im\varphi}(su+imv)$. After a turn by $\Delta$,

$$u'=u\cos\Delta+v\sin\Delta,\qquad v'=-u\sin\Delta+v\cos\Delta .$$

Thus $v=(u'-u\cos\Delta)/\sin\Delta$ and $v'=(u'\cos\Delta-u)/\sin\Delta$. Collecting terms,

$$\Psi-\Psi'=te^{im\varphi}\left(Au-e^{im\Delta}A^*u'\right),$$
$$A=s-m\frac{\sin m\Delta}{\sin\Delta}+im\frac{\cos m\Delta-\cos\Delta}{\sin\Delta}.$$

The cross term in $uu'$ integrates to zero because $w$ is even. Let $M_2=\int u^2w\,du$. Integration by parts with the tanh form gives

$$M_2=\frac1{2\sinh X}\cdot\frac13\int\frac{dy}{2\cosh^2(y/2)}\,(6Xy^2+2X^3)=M_0\,\frac{\pi^2+X^2}3,$$

since the weight $1/[2\cosh^2(y/2)]$ has area 2 and second moment $2\pi^2/3$. The same series as before gives $\int X^4/\sinh^2X\,dX=\pi^4/15$, so $K=\int M_0M_2\,dX=8\pi^4/15$. The near-head-on part is

$$J_1=\frac{t^5K}2\int_0^{2\pi}\frac{|A|^2}{|\sin\Delta|}d\Delta .$$

For generic pairs let the partners point at $\pm\alpha$ from $\mathbf P$, so $P=2\cos\alpha$ and $k=\sin\alpha$. If $\mathbf k$ tilts by $\delta$ from the perpendicular, both partners rotate by $\delta\sin^2\alpha$, and $u=-a\delta$ gives $\delta=-tu/(2\sin\alpha\cos\alpha)$. The rotation changes $\Psi$ by $2im\cos(m\alpha)\,\delta\sin^2\alpha$. The energy shifts $\pm tu$ in $p^2$ change it by $\frac s2tu(e^{im\alpha}-e^{-im\alpha})$. The sum is

$$\delta\Psi=itu\,B,\qquad B=s\sin m\alpha-m\cos m\alpha\,\tan\alpha .$$

Each of the two perpendicular positions has $d\varphi=du/a$ in magnitude, so $V=(2M_0/a)(2t^2B^2M_2/a)$. With $|dP|/P=\tan\alpha\,d\alpha$,

$$J_2=2t^5K\int_0^{\pi/2}\frac{B^2}{\sin\alpha\cos\alpha}d\alpha .$$

Q: Don't these integrals diverge at small angles?

A: In general they do. $A\to s-m^2$ as $\Delta\to0$ or $\pi$, and $|B|\to|s-m^2|$ as $\alpha\to\pi/2$. Both describe the same range $t\ll P\ll1$, whose contribution to $J$ is $2t^5K(s-m^2)^2\ln(1/t)$. A rigid odd harmonic, $s=0$, therefore decays as $T^4\ln(1/T)$.

The choice $s=m^2$ removes this logarithm. Both integrals then converge, and to leading order their sum gives

$$\gamma_m\lesssim\frac{\pi^3}{15}G_m\,t^2\gamma_0,\qquad G_m=\frac12\int_0^{2\pi}\frac{|A|^2}{|\sin\Delta|}d\Delta+2\int_0^{\pi/2}\frac{B^2}{\sin\alpha\cos\alpha}d\alpha .$$

For $m=1$, $A=B=0$: the trial mode is momentum itself. For $m=3$, $s=9$, the triple-angle formulas give $A=12\sin^2\Delta-12i\sin\Delta\cos\Delta$, so $|A|^2=144\sin^2\Delta$, and $B=24\sin\alpha\cos^2\alpha$. Each part of $G_3$ equals 288. Hence $G_3=576$ and the bound is $1191\,t^2\gamma_0$, which scales as $T^4$.

Q: That is a trial function. What does the collision operator itself say?

A: I computed its matrix by numerical quadrature of $V$, with six radial functions for each $m$: powers $x^0$ to $x^5$, times $p$ for odd $m$ so that momentum is included. The lowest eigenvalues at $t=0.01$, in units of $\gamma_0$, are:

| $m$ | 2 | 3 | 4 | 5 | 6 | 7 |
|---|---|---|---|---|---|---|
| rate | 8 | 0.066 | 10 | 0.41 | 11 | 1.1 |

Going from six functions to four raises the $m=2$ value by about 1% and the $m=3$ value by 0.02%. A finite basis can only overestimate the lowest eigenvalue, and the even harmonics converge more slowly, so their entries are rounded to whole numbers.

Take $\varepsilon_F=100$ meV, $T=1$ meV (11.6 K) and $\lambda=0.5$ as round model parameters. Then $\hbar\gamma_0=0.25\times1^2/100=0.0025$ meV, or $\gamma_0=3.80\ \mathrm{ns}^{-1}$. The $m=2$ mode decays at about $30\ \mathrm{ns}^{-1}$, and the $m=3$ mode at $0.066\times3.80\simeq0.25\ \mathrm{ns}^{-1}$. Their lifetimes are 0.033 ns and 4.0 ns, a ratio of about 120. In this Born model the ratio does not depend on $\lambda$; the absolute rates do, and they omit screening, phonons and higher-order scattering. The Born step needs $\lambda\ln(\varepsilon_F/T)\ll1$, because head-on pairs form the Cooper channel, where repeated scattering grows with that logarithm. Here it is about 2.3, so these numbers only set a scale; beyond Born order a repulsive head-on amplitude is reduced more than the generic one, and the ratio changes too.

Q: Your bound gives 0.119 for $m=3$ at this temperature, nearly twice the eigenvalue. Is the $T^4$ law in trouble?

A: No, but its prefactor is approached slowly. For $m=3$ the computed $\gamma/(t^2\gamma_0)$ is 562, 662, 734 and 788 at $t=0.02$, 0.01, 0.005 and 0.0025. The last halving of $T$ corresponds to a power $4-\ln(788/734)/\ln2\simeq3.90$. For $m=2$ it is 1.99.

The drift has a reason. The true mode can add a further energy-dependent part $\chi(x)e^{im\theta}$. For nearly opposite partners and odd $m$, this makes the pair sum proportional to $\chi(X+u)-\chi(X-u)$, which varies with $u$ unless $\chi$ is constant. Its cost is of order $\gamma_0\ln(1/t)$, while its coupling to the slow mode is of order $t\gamma_0$. The best admixture lowers the rate by a term of order $t^2\gamma_0/\ln(1/t)$. This leading-logarithm argument makes the bound the low-temperature limit, with corrections that fade only as $1/\ln(1/t)$. It also shows that long life belongs to one radial shape in each odd harmonic, not to every odd disturbance.

Q: Can you show that head-on pairs are responsible, rather than merely plausible?

A: Split the same quadrature by the angle between the partners. At $t=0.0025$, pairs within 0.1 rad of opposite directions supply 99.8% of the decay of the rigid $m=2$ harmonic. For $m=3$ with $s=9$ they supply 49.8%, in line with the equal parts 288 and 288, and the total is about a thousand times smaller.

Q: When would I fail to see the effect?

A: First, at high $m$ or high temperature. For $\Delta\gg1/m$, $|A|\simeq m^2$, and the four ends of the $\Delta$ integral contribute $2m^4\ln m$ to $G_m$. In the other integral $B^2$ averages to $m^4/2$, and its two ends contribute another $2m^4\ln m$. So $G_m$ grows as $4m^4\ln m$, while $S_m$ grows as $\frac12\ln m$. The two laws become comparable when $m^2t$ is of order one. That marks where the $T^4$ law stops applying, not where the odd rates catch up, because the odd law is an upper bound and is far from sharp there. In the table $m=7$ has $m^2t=0.49$; the bound gives about 5.4, the eigenvalue is 1.1, still ten times below that of $m=6$. The gap narrows only gradually beyond this: at $t=0.01$ the lowest rates are about 3 for $m=11$ and 6 for $m=21$, against about 11 for $m=10$ and 20.

Second, impurities. Isotropic elastic scattering with an energy-independent time $\tau$ adds $1/\tau$ to every rate with $m\ge1$. In the example it dominates the $m=3$ decay once $1/\tau$ exceeds $0.25\ \mathrm{ns}^{-1}$, long before it matters for $m=2$. Staying below that needs $\tau>4$ ns, a mobility $e\tau/M$ of about $10^8\ \mathrm{cm^2/Vs}$ for a GaAs mass of $0.067\,m_e$, so at these parameters a real sample would normally be impurity-limited for $m=3$.

Third, dimension. In three dimensions $\mathbf k$ can stay perpendicular to $\mathbf P$ and still rotate about it. Generic pairs then reach new directions, their pair sum generally changes, and the two-dimensional protection is lost.
